# Europium(III) magnetic moment at room temperature from the 7F multiplet: test program

```python
"""Effective magnetic moment of Eu(III), 4f6, term 7F (L = S = 3).

Result under test, with H = lam L.S, x = lam/kT, w_J = exp(-x J(J+1)/2),
Z = sum_J (2J+1) w_J, J = 0..6, and chi = N_A muB^2 mu_eff^2/(3kT):
    mu_eff^2 = (9/4) <J(J+1)> + (49/Z - 1)/(2x)
The first part is the first-order moment of populated levels, the second is
the Van Vleck part. Energies are in cm^-1, moments in Bohr magnetons (muB).
The formula is tested against diagonalization of the 49-state term, against
a free-energy derivative, and against a six-electron determinant calculation
with Slater integrals F2, F4, F6 and spin-orbit constant zeta.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from sympy.physics.wigner import wigner_3j

K_CM = const.k / (const.h * const.c * 100)
MUB = const.physical_constants["Bohr magneton"][0]
MUB_CM = MUB / (const.h * const.c * 100)
J = np.arange(7)


def angular(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), raising


def dot_product(a, b):
    """Matrix of A.B in the product basis of two angular momenta."""
    return (np.kron(a[0], b[0])
            + 0.5 * (np.kron(a[1], b[1].T) + np.kron(a[1].T, b[1])))


def closed_form(lam, kT):
    x = lam / kT
    w = np.exp(-x * J * (J + 1) / 2)
    Z = np.sum((2 * J + 1) * w)
    first = 2.25 * np.sum(J * (J + 1) * (2 * J + 1) * w) / Z
    return first, (49 / Z - 1) / (2 * x)


def response(E, M, kT):
    """Unnormalized first-order and Van Vleck parts of mu^2, and Z."""
    w = np.exp(-E / kT)
    gap = E[None, :] - E[:, None]
    same = np.abs(gap) < 1e-6
    strength = np.abs(M) ** 2
    first = 3 * np.sum(w[:, None] * strength * same)
    ratio = (w[:, None] - w[None, :]) / np.where(same, 1.0, gap)
    second = 3 * kT * np.sum(np.where(same, 0.0, strength * ratio))
    return np.array([first, second, w.sum()])


def term_moment(H, M, kT):
    E, v = np.linalg.eigh(H)
    r = response(E - E[0], v.T @ M @ v, kT)
    return r[:2] / r[2]


# ---- 49-state 7F term -------------------------------------------------
ang3 = angular(3)
one7 = np.eye(7)
LS = dot_product(ang3, ang3)
Lz, Sz = np.kron(ang3[0], one7), np.kron(one7, ang3[0])
jx3 = (ang3[1] + ang3[1].T) / 2
Mz = Lz + 2 * Sz
Mx = np.kron(jx3, one7) + 2 * np.kron(one7, jx3)

lam, T = 300.0, 300.0
kT = K_CM * T
energy, vec = np.linalg.eigh(lam * LS)
energy -= energy[0]
strength = (vec.T @ Mz @ vec) ** 2
part = [slice(j * j, (j + 1) ** 2) for j in range(7)]
link = J * (49 - J**2) / 12
for j in range(7):
    assert np.allclose(energy[part[j]], lam * j * (j + 1) / 2, atol=1e-8)
    inside = 2.25 * j * (j + 1) * (2 * j + 1) / 3
    assert abs(strength[part[j], part[j]].sum() - inside) < 1e-8
    for i in range(j):
        expected = link[j] if i == j - 1 else 0.0
        assert abs(strength[part[i], part[j]].sum() - expected) < 1e-8

for test_lam in (100.0, 300.0, 370.0):
    for test_T in (80.0, 300.0, 1000.0):
        numeric = term_moment(test_lam * LS, Mz, K_CM * test_T)
        formula = closed_form(test_lam, K_CM * test_T)
        assert np.allclose(numeric, formula, rtol=1e-8, atol=1e-9)

# Cold limit: constant susceptibility; hot limit: uncoupled L and S.
cold_kT = K_CM * 20
cold_chi = term_moment(lam * LS, Mz, cold_kT).sum() / (3 * cold_kT)
assert abs(cold_chi * lam / 8 - 1) < 1e-6
assert abs(term_moment(1e-4 * kT * LS, Mz, kT).sum() - 60) < 0.05


def free_energy(h):
    E = np.linalg.eigvalsh(lam * LS + h * Mz)
    return E[0] - kT * np.log(np.sum(np.exp(-(E - E[0]) / kT)))


first, second = closed_form(lam, kT)
mu2 = first + second
mu = np.sqrt(mu2)
step = 0.5
curvature = (free_energy(step) + free_energy(-step)
             - 2 * free_energy(0)) / step**2
# Tolerance covers the quartic field term, of relative size (step/kT)^2.
assert abs(-3 * kT * curvature / mu2 - 1) < 1e-4
assert 3.35 < mu < 3.45 and second > first

# ---- Full 4f6 configuration in determinants ---------------------------
F = {2: 83000.0, 4: 60000.0, 6: 42000.0}
zeta = 1300.0
ml = [3 - i % 7 for i in range(14)]
ms = [0.5 if i < 7 else -0.5 for i in range(14)]
gaunt = {}
for k in F:
    prefactor = 7 * float(wigner_3j(3, k, 3, 0, 0, 0))
    for a in range(-3, 4):
        for b in range(-3, 4):
            gaunt[k, a, b] = ((-1) ** abs(a) * prefactor
                              * float(wigner_3j(3, k, 3, -a, a - b, b)))


def repulsion(a, b, c, d):
    if ms[a] != ms[c] or ms[b] != ms[d] or ml[a] + ml[b] != ml[c] + ml[d]:
        return 0.0
    return sum(F[k] * gaunt[k, ml[a], ml[c]] * gaunt[k, ml[d], ml[b]]
               for k in F)


pairs = list(combinations(range(14), 2))
pair_terms = {}
for c, d in pairs:
    values = [(a, b, repulsion(a, b, c, d) - repulsion(a, b, d, c))
              for a, b in pairs]
    pair_terms[c, d] = [v for v in values if abs(v[2]) > 1e-9]
one_body = dot_product(angular(0.5), ang3)


def move(state, create, destroy):
    """Apply destroy operators in order, then create operators in order."""
    sign = 1
    for p in destroy:
        if not state >> p & 1:
            return 0, 0
        sign *= (-1) ** (state & ((1 << p) - 1)).bit_count()
        state ^= 1 << p
    for p in create:
        if state >> p & 1:
            return 0, 0
        sign *= (-1) ** (state & ((1 << p) - 1)).bit_count()
        state ^= 1 << p
    return state, sign


sectors = {m: [] for m in range(7)}
for occ in combinations(range(14), 6):
    total = int(round(sum(ml[p] + ms[p] for p in occ)))
    if total in sectors:
        sectors[total].append(occ)

blocks = []
for m in range(7):
    dets = sectors[m]
    index = {sum(1 << p for p in occ): i for i, occ in enumerate(dets)}
    coulomb = np.zeros((len(dets), len(dets)))
    spin_orbit = np.zeros_like(coulomb)
    for state, col in index.items():
        occ = dets[col]
        for c, d in combinations(occ, 2):
            for a, b, value in pair_terms[c, d]:
                new, sign = move(state, (b, a), (c, d))
                if sign:
                    coulomb[index[new], col] += sign * value
        for q in occ:
            for p in np.flatnonzero(one_body[:, q]):
                p = int(p)
                new, sign = move(state, (p,), (q,))
                if sign:
                    spin_orbit[index[new], col] += sign * one_body[p, q]
    assert np.allclose(coulomb, coulomb.T, atol=1e-6)
    assert np.allclose(spin_orbit, spin_orbit.T, atol=1e-10)
    moment = np.array([sum(ml[p] + 2 * ms[p] for p in occ) for occ in dets])
    blocks.append((coulomb, spin_orbit, moment))


def full_ion(repulsion_scale):
    """Lowest seven levels and mu_eff^2 of the full configuration."""
    sums = np.zeros(3)
    for m, (coulomb, spin_orbit, moment) in enumerate(blocks):
        E, v = np.linalg.eigh(repulsion_scale * coulomb + zeta * spin_orbit)
        if m == 0:
            ground = E[0]
            levels = E[:7] - ground
        # The lowest state of each sector must belong to the level J = m.
        assert abs(E[0] - ground - levels[m]) < 1e-3
        M = v.T @ (moment[:, None] * v)
        sums += (1 if m == 0 else 2) * response(E - ground, M, kT)
    return levels, (sums[0] + sums[1]) / sums[2]


def moment_from_levels(levels):
    """Pure-7F matrix elements combined with arbitrary level energies."""
    w = np.exp(-levels / kT)
    Z = np.sum((2 * J + 1) * w)
    a = 2.25 * np.sum(J * (J + 1) * (2 * J + 1) * w) / Z
    b = 6 * kT * np.sum(link[1:] * (w[:-1] - w[1:]) / np.diff(levels)) / Z
    return a + b


# Strong repulsion isolates 7F and must give lam = zeta/6.
ls_levels, ls_mu2 = full_ion(1000.0)
assert np.max(np.abs(ls_levels - zeta / 12 * J * (J + 1))) < 1.0
assert abs(ls_mu2 / sum(closed_form(zeta / 6, kT)) - 1) < 0.005
full_levels, full_mu2 = full_ion(1.0)
level_mu2 = moment_from_levels(full_levels)
assert full_levels[1] > zeta / 6
assert abs(np.sqrt(level_mu2 / full_mu2) - 1) < 0.03

# ---- Other neglected effects ------------------------------------------
field_results = []
for b in (10.0, -10.0):
    H = lam * LS + b * (3 * Lz @ Lz - 12 * np.eye(49))
    E = np.linalg.eigvalsh(H)
    z2, x2 = term_moment(H, Mz, kT).sum(), term_moment(H, Mx, kT).sum()
    average = np.sqrt((z2 + 2 * x2) / 3)
    assert abs(average - mu) < 0.1
    field_results.append((b, E[3] - E[1], np.sqrt(z2), np.sqrt(x2), average))

h7 = 7 * MUB_CM
E, v = np.linalg.eigh(lam * LS + h7 * Mz)
p = np.exp(-(E - E[0]) / kT)
p /= p.sum()
induced = -np.sum(p * np.diag(v.T @ Mz @ v))
saturation = 100 * (induced / (h7 * mu2 / (3 * kT)) - 1)
g_e = abs(const.physical_constants["electron g factor"][0])
mu_ge = np.sqrt(term_moment(lam * LS, Lz + g_e * Sz, kT).sum())

chi_unit = (const.mu_0 * const.N_A * MUB**2 / (3 * const.k * T)
            * 1e6 / (4 * np.pi))
chi = chi_unit * mu2
molar_mass = 700.0
chi_dia = -0.5e-6 * molar_mass
mu_dia = np.sqrt((chi + chi_dia) / chi_unit)
mu2_eu2 = 4 * 3.5 * 4.5
mu_impure = np.sqrt(0.99 * mu2 + 0.01 * mu2_eu2)

# ---- Output -----------------------------------------------------------
x = lam / kT
w = np.exp(-x * J * (J + 1) / 2)
Z = np.sum((2 * J + 1) * w)
print(f"lambda = {lam:.0f} cm^-1, T = {T:.0f} K")
print(f"kT = {kT:.2f} cm^-1, x = {x:.4f}, Z = {Z:.4f}")
for j in range(4):
    print(f"J={j}: E = {lam*j*(j+1)/2:.0f} cm^-1, "
          f"w = {w[j]:.5f}, population = {100*(2*j+1)*w[j]/Z:.2f} %")
print(f"first-order part of mu^2 = {first:.3f} muB^2")
print(f"Van Vleck part of mu^2 = {second:.3f} muB^2")
for j in range(1, 4):
    value = (49 - j*j) * (w[j-1] - w[j]) / (2 * x * Z)
    print(f"Van Vleck link {j-1}-{j} = {value:.3f} muB^2")
print(f"Van Vleck share of mu^2 = {100*second/mu2:.1f} %")
print(f"moment from first-order part alone = {np.sqrt(first):.3f} muB")
print(f"total mu^2 = {mu2:.3f} muB^2")
print(f"mu_eff = {mu:.3f} muB")
print(f"molar susceptibility = {chi:.3e} cm^3/mol (cgs)")
print(f"chi*T = {chi*T:.3f} cm^3 K/mol (cgs)")
for other_T in (20, 100, 200, 400, 450):
    value = np.sqrt(sum(closed_form(lam, K_CM * other_T)))
    print(f"lambda 300 cm^-1, T = {other_T} K: mu_eff = {value:.3f} muB")
for other_lam in (220, 370):
    value = np.sqrt(sum(closed_form(other_lam, kT)))
    print(f"lambda {other_lam} cm^-1, 300 K: mu_eff = {value:.3f} muB")
print(f"full 4f6: F2, F4, F6 = {F[2]:.0f}, {F[4]:.0f}, {F[6]:.0f} cm^-1")
print(f"full 4f6: zeta = {zeta:.0f}, zeta/6 = {zeta/6:.1f} cm^-1")
print("full 4f6 levels J=1..3 (cm^-1):", np.round(full_levels[1:4], 0))
print("full 4f6 levels J=4..6 (cm^-1):", np.round(full_levels[4:], 0))
print(f"full 4f6: mu_eff = {np.sqrt(full_mu2):.3f} muB")
print(f"pure 7F moments, full levels: {np.sqrt(level_mu2):.3f} muB")
print(f"strong-repulsion limit: mu_eff = {np.sqrt(ls_mu2):.3f} muB")
for b, split, z, xx, average in field_results:
    print(f"ligand field b = {b:+.0f}: J=1 splitting {split:.0f} cm^-1")
    print(f"  mu_z {z:.3f}, mu_x {xx:.3f}, powder {average:.3f} muB")
print(f"7 T: Zeeman unit muB*B = {h7:.3f} cm^-1")
print(f"7 T: change of M/B from linear = {saturation:.4f} %")
print(f"electron g = {g_e:.5f}: mu_eff = {mu_ge:.3f} muB")
print(f"assumed molar mass = {molar_mass:.0f} g/mol")
print(f"estimated diamagnetism = {chi_dia:.2e} cm^3/mol (cgs)")
print(f"apparent moment if uncorrected = {mu_dia:.3f} muB")
print(f"Eu(II) spin-only moment = {np.sqrt(mu2_eu2):.3f} muB")
print(f"apparent moment with 1 % Eu(II) = {mu_impure:.3f} muB")
print("verified")
```

Printed output:

```
lambda = 300 cm^-1, T = 300 K
kT = 208.51 cm^-1, x = 1.4388, Z = 1.7796
J=0: E = 0 cm^-1, w = 1.00000, population = 56.19 %
J=1: E = 300 cm^-1, w = 0.23722, population = 39.99 %
J=2: E = 900 cm^-1, w = 0.01335, population = 3.75 %
J=3: E = 1800 cm^-1, w = 0.00018, population = 0.07 %
first-order part of mu^2 = 2.325 muB^2
Van Vleck part of mu^2 = 9.221 muB^2
Van Vleck link 0-1 = 7.150 muB^2
Van Vleck link 1-2 = 1.967 muB^2
Van Vleck link 2-3 = 0.103 muB^2
Van Vleck share of mu^2 = 79.9 %
moment from first-order part alone = 1.525 muB
total mu^2 = 11.546 muB^2
mu_eff = 3.398 muB
molar susceptibility = 4.813e-03 cm^3/mol (cgs)
chi*T = 1.444 cm^3 K/mol (cgs)
lambda 300 cm^-1, T = 20 K: mu_eff = 1.055 muB
lambda 300 cm^-1, T = 100 K: mu_eff = 2.348 muB
lambda 300 cm^-1, T = 200 K: mu_eff = 3.063 muB
lambda 300 cm^-1, T = 400 K: mu_eff = 3.622 muB
lambda 300 cm^-1, T = 450 K: mu_eff = 3.715 muB
lambda 220 cm^-1, 300 K: mu_eff = 3.639 muB
lambda 370 cm^-1, 300 K: mu_eff = 3.230 muB
full 4f6: F2, F4, F6 = 83000, 60000, 42000 cm^-1
full 4f6: zeta = 1300, zeta/6 = 216.7 cm^-1
full 4f6 levels J=1..3 (cm^-1): [ 372. 1025. 1867.]
full 4f6 levels J=4..6 (cm^-1): [2830. 3867. 4942.]
full 4f6: mu_eff = 3.213 muB
pure 7F moments, full levels: 3.262 muB
strong-repulsion limit: mu_eff = 3.651 muB
ligand field b = +10: J=1 splitting 136 cm^-1
  mu_z 3.183, mu_x 3.518, powder 3.410 muB
ligand field b = -10: J=1 splitting 132 cm^-1
  mu_z 3.671, mu_x 3.273, powder 3.411 muB
7 T: Zeeman unit muB*B = 3.268 cm^-1
7 T: change of M/B from linear = -0.0198 %
electron g = 2.00232: mu_eff = 3.405 muB
assumed molar mass = 700 g/mol
estimated diamagnetism = -3.50e-04 cm^3/mol (cgs)
apparent moment if uncorrected = 3.272 muB
Eu(II) spin-only moment = 7.937 muB
apparent moment with 1 % Eu(II) = 3.473 muB
verified
```
